**Consistent thresholds for spin-polarized PBE, tested on the hydrogen density**

The program builds a density switch (upper threshold $\tau$), a gradient floor $\eta$ and a polarization floor $\delta$ into the PBE energy density and obtains the potential by the chain rule. It asserts that these derivatives agree with finite differences at random points in all threshold windows, and that the untruncated functional agrees with libxc. Random scans assert the inequalities behind the energy bounds, and separate assertions cover the leading polarization laws and the boundary term missed by hard screening. For a permitted error of $10^{-5}$ eV the design gives $\tau=6.48\times10^{-7}$ Å⁻³ and $\delta=6.68\times10^{-10}$. The measured total error is $8.6\times10^{-7}$ eV relative to untruncated PBE on the same density. On a fixed coarse grid, the largest mismatch between energy steps and the steps predicted from the potential by the trapezoidal rule is 0.011 eV with hard screening and $2\times10^{-9}$ eV with smooth screening, where it is the error of that rule.

## Check in Python

```python
"""Consistent density, gradient and polarization thresholds for PBE.

Result under test: if smooth thresholds are part of the energy density, its
chain-rule derivatives are the derivatives of the grid energy; for an
exponential density the discarded energy obeys an explicit bound.
Symbols (atomic units): n density, rho = 2*n_spin, S squared gradient,
x = 1-|zeta|, tau upper density threshold (lower one tau/10), delta
polarization threshold, g dimensionless gradient threshold, alpha decay rate
of the density. Printed numbers use eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf.dft import libxc

HARTREE = physical_constants['Hartree energy in eV'][0]
BOHR = physical_constants['Bohr radius'][0] * 1e10
PI = np.pi
BETA = 0.06672455060314922
GAMMA = (1 - np.log(2)) / PI**2
MU, KAPPA = BETA * PI**2 / 3, 0.804
CX = 0.75 * (3 / PI)**(1 / 3)
PW_PARA = (0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
PW_FERRO = (0.01554535, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
PW_STIFF = (0.0168869, 0.11125, 10.357, 3.6231, 0.88026, 0.49671)
FNORM = 2**(4 / 3) - 2
F2 = 8 / (9 * FNORM)


def exchange(rho, S):
    """Spin-unpolarized PBE exchange density and its rho, S derivatives."""
    c = 4 * (3 * PI**2)**(2 / 3)
    s2 = S / (c * rho**(8 / 3))
    F = 1 + KAPPA - KAPPA / (1 + MU * s2 / KAPPA)
    dF = MU / (1 + MU * s2 / KAPPA)**2
    return (-CX * rho**(4 / 3) * F,
            -CX * rho**(1 / 3) * (4 * F - 8 * s2 * dF) / 3,
            -CX * dF / (c * rho**(4 / 3)))


def pw_fit(rs, p):
    A, a1, b1, b2, b3, b4 = p
    q = 2 * A * (b1 * rs**0.5 + b2 * rs + b3 * rs**1.5 + b4 * rs**2)
    dq = 2 * A * (b1 / (2 * rs**0.5) + b2 + 1.5 * b3 * rs**0.5 + 2 * b4 * rs)
    L = np.log1p(1 / q)
    return (-2 * A * (1 + a1 * rs) * L,
            -2 * A * a1 * L + 2 * A * (1 + a1 * rs) * dq / (q * (q + 1)))


def lda_correlation(rs, x):
    """Energy per electron and its derivatives with respect to rs and zeta."""
    e0, d0 = pw_fit(rs, PW_PARA)
    e1, d1 = pw_fit(rs, PW_FERRO)
    m, dm = pw_fit(rs, PW_STIFF)
    z = 1 - x
    f = ((2 - x)**(4 / 3) + x**(4 / 3) - 2) / FNORM
    df = 4 * ((2 - x)**(1 / 3) - x**(1 / 3)) / (3 * FNORM)
    a, b = f * (1 - z**4) / F2, f * z**4
    da = (df * (1 - z**4) - 4 * z**3 * f) / F2
    db = df * z**4 + 4 * z**3 * f
    return (e0 - m * a + (e1 - e0) * b, d0 - dm * a + (d1 - d0) * b,
            -m * da + (e1 - e0) * db)


def gradient_term(n, eps, phi, S):
    """PBE H and derivatives with respect to eps, phi, n, S."""
    g3 = GAMMA * phi**3
    u = -eps / g3
    E = np.expm1(u)
    ks2 = 4 * (3 * PI**2 * n)**(1 / 3) / PI
    B = BETA * S / (4 * GAMMA * phi**2 * ks2 * n**2)
    M = B * E * (E + B) / (E**2 + E * B + B**2)
    r = B / E
    den = (1 + r) * (1 + r + r**2)
    pB, pE = (1 + 2 * r) / den, r**2 * (r + 2) / den
    k = M / (1 + M)
    cE = u * (E + 1) / E
    H = g3 * np.log1p(M)
    return (H, g3 * k * pE * cE / eps,
            (3 * H - g3 * k * (2 * pB + 3 * pE * cE)) / phi,
            -7 * g3 * k * pB / (3 * n), g3 * k * pB / S)


def correlation(n, x, S):
    """PBE correlation density and its n, x, S derivatives."""
    rs = (3 / (4 * PI * n))**(1 / 3)
    eps, eps_rs, eps_z = lda_correlation(rs, x)
    phi = ((2 - x)**(2 / 3) + x**(2 / 3)) / 2
    phi_z = ((2 - x)**(-1 / 3) - x**(-1 / 3)) / 3
    H, He, Hp, Hn, HS = gradient_term(n, eps, phi, S)
    return (n * (eps + H),
            eps + H - (1 + He) * eps_rs * rs / 3 + n * Hn,
            -n * ((1 + He) * eps_z + Hp * phi_z), n * HS)


def soft_floor(y, d):
    low = y < d
    return (np.where(low, d / 2 * (1 + (y / d)**2), y),
            np.where(low, y / d, 1.0))


def switch(n, tau, hard=False):
    if hard:
        return (n >= tau) * 1.0, np.zeros_like(n)
    safe = np.maximum(n, tau / 10)
    u = np.clip(np.log(safe / (tau / 10)) / np.log(10), 0, 1)
    return u**2 * (3 - 2 * u), 6 * u * (1 - u) / (safe * np.log(10))


def functional(v, tau, delta, g=0.01, hard=False):
    """v = (n_up, n_dn, S_uu, S_ud, S_dd); returns f and five derivatives."""
    nu, nd, suu, sud, sdd = v
    low = tau / 10
    eta2 = (g * low**(4 / 3))**2
    f, dn, ds = 0.0, [], []
    for ns, ss in ((nu, suu), (nd, sdd)):
        w, dw = switch(2 * ns, tau, hard)
        S, dS = soft_floor(4 * ss, eta2)
        e, er, eS = exchange(np.maximum(2 * ns, low), S)
        f = f + w * e / 2
        dn.append(dw * e + w * er)
        ds.append(2 * w * eS * dS)
    n = nu + nd
    safe = np.maximum(n, low)
    w, dw = switch(n, tau, hard)
    x = 2 * np.minimum(nu, nd) / safe
    xt, dx = soft_floor(x, delta)
    S, dS = soft_floor(np.maximum(suu + 2 * sud + sdd, 0), eta2)
    e, en, ex, eS = correlation(safe, xt, S)
    common = dw * e + w * en
    minor = common + w * ex * dx * (2 - x) / safe
    major = common - w * ex * dx * x / safe
    cS = w * eS * dS
    return f + w * e, [dn[0] + np.where(nu < nd, minor, major),
                       dn[1] + np.where(nu < nd, major, minor),
                       ds[0] + cS, 2 * cS, ds[1] + cS]


TINY = 1e-30
rng = np.random.default_rng(7)


def log_random(lo, hi, size):
    return 10**rng.uniform(np.log10(lo), np.log10(hi), size)


def random_point(n, x, klo, khi):
    """Densities and gradient products with a random angle and minority."""
    m = n * x / 2
    swap = rng.random(n.size) < 0.5
    nu, nd = np.where(swap, m, n - m), np.where(swap, n - m, m)
    gu = log_random(klo, khi, n.size) * nu**(4 / 3)
    gd = log_random(klo, khi, n.size) * nd**(4 / 3)
    c = rng.uniform(-1, 1, n.size)
    return [nu, nd, gu**2, gu * gd * c, gd**2], gu, gd, c


# Untruncated functional against libxc
v, gu, gd, c = random_point(log_random(1e-2, 1, 200),
                            rng.uniform(0.2, 0.95, 200), 0.3, 5)
zero = np.zeros(200)
up = np.array([v[0], gu, zero, zero])
dn = np.array([v[1], gd * c, gd * np.sqrt(1 - c**2), zero])
exc, vxc = libxc.eval_xc('PBE,PBE', (up, dn), spin=1, deriv=1)[:2]
f, d = functional(v, TINY, TINY)
assert np.allclose(f, exc * (v[0] + v[1]), rtol=1e-5)
assert np.allclose(np.array(d[:2]).T, vxc[0], rtol=1e-4, atol=1e-6)
assert np.allclose(np.array(d[2:]).T, vxc[1], rtol=1e-3, atol=1e-6)

# Chain rule against finite differences inside all threshold windows
ntot = log_random(1e-5, 1, 4000)
xs = log_random(1e-4, 1, 4000)
v, gu, gd, c = random_point(ntot, xs, 1e-3, 10)
par = dict(tau=1e-3, delta=1e-2, g=1.0)
f, d = functional(v, **par)
stot = v[2] + 2 * v[3] + v[4]
in_density = (ntot > 1e-4) & (ntot < 1e-3)
in_gradient = (ntot > 1e-4) & (stot < (1e-4)**(8 / 3))
in_polar = (ntot > 1e-4) & (xs < 1e-2)
assert min(in_density.sum(), in_gradient.sum(), in_polar.sum()) > 20
fd_error = 0.0
for i in range(5):
    h = 1e-6
    plus, minus = list(v), list(v)
    plus[i], minus[i] = v[i] * (1 + h), v[i] * (1 - h)
    fd = (functional(plus, **par)[0] - functional(minus, **par)[0]) / (2 * h)
    fd_error = max(fd_error, np.max(abs(fd - v[i] * d[i]) / ntot**(4 / 3)))
assert fd_error < 1e-5

# Inequalities behind the energy bounds
CC = PW_PARA[1] / PW_PARA[5] * (4 * PI / 3)**(1 / 3)
KX = (1 + KAPPA) * CX
n = log_random(1e-12, 1e3, 20000)
x = log_random(1e-6, 1, n.size)
S = (log_random(1e-3, 1e3, n.size) * n**(4 / 3))**2
rs = (3 / (4 * PI * n))**(1 / 3)
eps = lda_correlation(rs, x)[0]
phi = ((2 - x)**(2 / 3) + x**(2 / 3)) / 2
H = gradient_term(n, eps, phi, S)[0]
assert np.all(eps < 0) and np.all(-eps <= CC * n**(1 / 3) * (1 + 1e-10))
assert np.all(H >= 0) and np.all(H <= -eps * (1 + 1e-9))
h = 1e-5
slope = (gradient_term(n, eps, phi * (1 + h), S)[0]
         - gradient_term(n, eps, phi * (1 - h), S)[0]) / (2 * h * H)
assert slope.min() > -2 - 1e-4 and slope.max() < 3 + 1e-4
xp = log_random(1e-12, 1e-2, n.size)
eps0 = pw_fit(rs, PW_PARA)[0]
zeta_slope = np.max(abs(lda_correlation(rs, xp)[2] / eps0))
assert zeta_slope < 8

# Gradient-floor error
CG = BETA * PI / (16 * (3 * PI**2)**(1 / 3))
ng = log_random(1e-4, 1, 5000)
eta2 = (1e-4)**(8 / 3)
S0 = eta2 * log_random(1e-6, 1, ng.size)
S1 = soft_floor(S0, eta2)[0]
xg = log_random(1e-3, 1, ng.size)
limit = CG * eta2 / 2 * ng**(-4 / 3) + 1e-13 * ng**(4 / 3)
assert np.all(abs(exchange(ng, S1)[0] - exchange(ng, S0)[0]) <= limit)
assert np.all(abs(correlation(ng, xg, S1)[0]
                  - correlation(ng, xg, S0)[0]) <= limit)

# Hydrogen density and radial quadrature
ALPHA = 2.0
gx, gw = np.polynomial.legendre.leggauss(8)
edges = np.arange(0, 40, 0.1)
r = (edges[:, None] + 0.05 * (gx + 1)).ravel()
wr = np.tile(0.05 * gw, edges.size) * 4 * PI * r**2


def atom(a, r):
    n = a**3 / (8 * PI) * np.exp(-a * r)
    z = np.zeros_like(r)
    return [n, z, (a * n)**2, z, z]


def energy(tau, delta):
    return wr @ functional(atom(ALPHA, r), tau, delta)[0]


E_ref = energy(TINY, TINY)
n_h = atom(ALPHA, r)[0]
z = np.zeros_like(r)
exc = libxc.eval_xc('PBE,PBE', (np.array([n_h, -ALPHA * n_h, z, z]),
                              np.zeros((4, r.size))), spin=1, deriv=1)[0]
assert abs(wr @ (exc * n_h) - E_ref) < 1e-5

# Bounds and threshold design
n0 = ALPHA**3 / (8 * PI)
b = 4 * ALPHA / 3


def radius(rho0, tau):
    return np.log(rho0 / tau) / ALPHA


def tail_integral(rho0, tau):
    R = radius(rho0, tau)
    return 4 * PI * tau**(4 / 3) * (R**2 / b + 2 * R / b**2 + 2 / b**3)


def tail_bound(tau):
    return KX / 2 * tail_integral(2 * n0, tau) + CC * tail_integral(n0, tau)


def polar_bound(delta):
    return (CC * n0**(4 / 3) * 8 * PI / b**3
            * (1.5 * 2**(-1 / 3) * delta**(2 / 3) + 4 * delta))


i43 = wr[r > radius(n0, 1e-4)] @ n_h[r > radius(n0, 1e-4)]**(4 / 3)
# the panel grid does not end exactly at the cutoff radius
assert abs(i43 / tail_integral(n0, 1e-4) - 1) < 0.1
target = 1e-5 / HARTREE
tau = np.exp(brentq(lambda t: np.log(2 * tail_bound(np.exp(t)) / target),
                    np.log(1e-16), np.log(1e-3)))
delta = np.exp(brentq(lambda t: np.log(2 * polar_bound(np.exp(t)) / target),
                      np.log(1e-20), np.log(1e-2)))
tail_error = energy(tau, TINY) - E_ref
polar_error = energy(TINY, delta) - E_ref
total_error = energy(tau, delta) - E_ref
assert 0 < tail_error <= tail_bound(tau)
assert abs(polar_error) <= polar_bound(delta)
assert abs(total_error) <= target
G = 0.01
assert ALPHA > G * (tau / 10)**(1 / 3)

# Exchange potential term from the slope of the density switch; the factor
# (1-w) on the exchange derivative changes the potential too, not counted here
rho = np.geomspace(tau / 10, tau, 2001)
extra = abs(switch(rho, tau)[1] * exchange(rho, (ALPHA * rho)**2)[0]).max()
extra_bound = 1.5 / np.log(10) * KX * tau**(1 / 3)
assert extra <= extra_bound

# Leading polarization laws at hydrogen's total density and gradient at
# 1 angstrom; the peak is scanned over a trial minority density, which
# hydrogen itself lacks
n1 = atom(ALPHA, np.array([1 / BOHR]))[0]
S1 = (ALPHA * n1)**2
eps1 = lda_correlation((3 / (4 * PI * n1))**(1 / 3), 1e-40)[0]
p1 = 2**(-1 / 3)
P = ((gradient_term(n1, eps1, p1 + 1e-5, S1)[0]
      - gradient_term(n1, eps1, p1 - 1e-5, S1)[0]) / 2e-5)[0]


def peak(dl):
    m = n1 * dl * np.logspace(-3, 3, 601) / 2
    o = np.zeros_like(m)
    d = functional([n1 - m, m, S1 + o, o, o], 1e-20, dl)[1]
    return abs(d[1]).max()


dl = 1e-12
shift = ((correlation(n1, dl / 2, S1)[0]
          - correlation(n1, 1e-40, S1)[0]) / n1)[0]
assert abs(shift / (P * (dl / 2)**(2 / 3) / 2) - 1) < 0.02
assert abs(peak(dl) / (2 * P * dl**(-1 / 3) / 3) - 1) < 0.02

# Hard screening: missing moving-boundary term
tau_demo = 1e-3 * BOHR**3
q, qw = np.polynomial.legendre.leggauss(200)


def hard_pieces(a):
    """Energy, derivative without boundary motion, and boundary term."""
    total = inside = boundary = 0.0
    for factor in (2, 1):
        R = np.log(factor * a**3 / (8 * PI * tau_demo)) / a

        def piece(rr):
            n = atom(a, rr)[0]
            s = (a * n)**2
            dn, ds = (3 / a - rr) * n, 2 * s * (4 / a - rr)
            if factor == 2:
                e, er, eS = exchange(2 * n, 4 * s)
                return e / 2, er * dn + 2 * eS * ds
            e, en, _, eS = correlation(n, 1e-12, s)
            return e, en * dn + eS * ds
        rr = R * (q + 1) / 2
        weight = 2 * PI * R * qw * rr**2
        e, de = piece(rr)
        total += weight @ e
        inside += weight @ de
        edge = piece(np.array([R]))[0][0]
        boundary += 4 * PI * R**2 * edge * (3 / a - R) / a
    return total, inside, boundary


h = 1e-4
hard_fd = (hard_pieces(ALPHA + h)[0] - hard_pieces(ALPHA - h)[0]) / (2 * h)
_, hard_inside, hard_edge = hard_pieces(ALPHA)
assert abs(hard_fd - hard_inside - hard_edge) < 1e-4 * abs(hard_edge)

# Fixed coarse grid: energy steps against steps predicted by the potential
q, qw = np.polynomial.legendre.leggauss(60)
rc = 6 * (q + 1)
wc = 6 * qw * 4 * PI * rc**2
rates = np.linspace(1.6, 2.4, 1601)
mismatch = {}
for hard in (True, False):
    Es, slopes = [], []
    for a in rates:
        va = atom(a, rc)
        f, d = functional(va, tau_demo, 1e-6, hard=hard)
        Es.append(wc @ f)
        slopes.append(wc @ (d[0] * (3 / a - rc) * va[0]
                            + d[2] * 2 * va[2] * (4 / a - rc)))
    Es, slopes = np.array(Es), np.array(slopes)
    step = (slopes[1:] + slopes[:-1]) / 2 * np.diff(rates)
    mismatch[hard] = np.max(abs(np.diff(Es) - step))
assert mismatch[True] > 1e3 * mismatch[False]

print(f"Density decay rate: {ALPHA / BOHR:.5f} 1/angstrom")
print(f"Untruncated PBE xc energy of hydrogen: {E_ref * HARTREE:.6f} eV")
print(f"Permitted error: {target * HARTREE:.1e} eV")
print(f"Exchange bound coefficient 1.804*C_x: {KX:.6f} a.u.")
print(f"Correlation bound coefficient C_c: {CC:.6f} a.u.")
print(f"Gradient bound coefficient c: {CG:.6f} a.u.")
print(f"Designed upper density threshold: {tau / BOHR**3:.4e} 1/angstrom^3")
print(f"Same threshold: {tau:.4e} 1/bohr^3")
print(f"Designed polarization threshold: {delta:.4e} (dimensionless)")
print(f"Chosen gradient factor g: {G:.2f} (dimensionless)")
eta = G * (tau / 10)**(4 / 3)
print(f"Gradient threshold eta: {eta / BOHR**4:.4e} 1/angstrom^4")
print(f"Exchange cutoff radius: {radius(2*n0, tau)*BOHR:.4f} angstrom")
print(f"Correlation cutoff radius: {radius(n0, tau)*BOHR:.4f} angstrom")
print(f"Tail error: {tail_error * HARTREE:.4e} eV")
print(f"Tail bound: {tail_bound(tau) * HARTREE:.4e} eV")
print(f"Polarization error: {polar_error * HARTREE:.4e} eV")
print(f"Polarization bound: {polar_bound(delta) * HARTREE:.4e} eV")
print(f"Total error: {total_error * HARTREE:.4e} eV")
print(f"Largest exchange term from switch slope: {extra * HARTREE:.4e} eV")
print(f"Bound on that term: {extra_bound * HARTREE:.4e} eV")
for t in (1e-3, 1e-5, 1e-7):
    ta = t * BOHR**3
    err, bound = energy(ta, TINY) - E_ref, tail_bound(ta)
    assert 0 < err <= bound
    print(f"tau {t:.0e} 1/angstrom^3: tail error {err*HARTREE:.4e} eV, "
          f"bound {bound*HARTREE:.4e} eV")
errors = []
for dl in (1e-6, 1e-9, 1e-12):
    err = energy(TINY, dl) - E_ref
    errors.append(err)
    assert abs(err) <= polar_bound(dl)
    print(f"delta {dl:.0e}: polarization error {err*HARTREE:.4e} eV, "
          f"peak minority derivative at 1 angstrom {peak(dl)*HARTREE:.4e} eV")
assert abs(errors[1] / errors[2] / 100 - 1) < 0.05
print(f"Error ratio, delta 1e-9 to 1e-12: {errors[1] / errors[2]:.3f}")
print(f"P at 1 angstrom: {P * HARTREE:.5f} eV")
print(f"Peak derivative at designed delta: {peak(delta)*HARTREE:.4e} eV")
unit = HARTREE * BOHR
print("Hard-screening demonstration tau: "
      f"{tau_demo / BOHR**3:.1e} 1/angstrom^3")
print(f"Hard energy slope: {hard_fd * unit:.6f} eV angstrom")
print(f"Slope from zeroed potential: {hard_inside * unit:.6f} eV angstrom")
print(f"Missing boundary term: {hard_edge * unit:.6f} eV angstrom")
print(f"Largest grid mismatch, hard: {mismatch[True] * HARTREE:.4e} eV")
print(f"Largest grid mismatch, smooth: {mismatch[False] * HARTREE:.4e} eV")
print(f"Largest scaled finite-difference error: {fd_error:.2e} a.u.")
print(f"Range of dlnH/dlnphi: {slope.min():.4f} to {slope.max():.4f}")
print(f"Largest |d eps/d zeta|/|eps0| near x=0: {zeta_slope:.4f}")
print("PASS")
```

Running it gives:

```
Density decay rate: 3.77945 1/angstrom
Untruncated PBE xc energy of hydrogen: -8.487681 eV
Permitted error: 1.0e-05 eV
Exchange bound coefficient 1.804*C_x: 1.332360 a.u.
Correlation bound coefficient C_c: 0.698833 a.u.
Gradient bound coefficient c: 0.004235 a.u.
Designed upper density threshold: 6.4777e-07 1/angstrom^3
Same threshold: 9.5990e-08 1/bohr^3
Designed polarization threshold: 6.6840e-10 (dimensionless)
Chosen gradient factor g: 0.01 (dimensionless)
Gradient threshold eta: 2.6015e-12 1/angstrom^4
Exchange cutoff radius: 4.1560 angstrom
Correlation cutoff radius: 3.9726 angstrom
Tail error: 7.6024e-07 eV
Tail bound: 5.0000e-06 eV
Polarization error: 9.9543e-08 eV
Polarization bound: 5.0000e-06 eV
Total error: 8.5978e-07 eV
Largest exchange term from switch slope: 7.6376e-02 eV
Bound on that term: 1.0814e-01 eV
tau 1e-03 1/angstrom^3: tail error 4.4397e-03 eV, bound 2.6570e-02 eV
tau 1e-05 1/angstrom^3: tail error 2.0706e-05 eV, bound 1.3257e-04 eV
tau 1e-07 1/angstrom^3: tail error 7.7281e-08 eV, bound 5.1546e-07 eV
delta 1e-06: polarization error 1.2424e-05 eV, peak minority derivative at 1 angstrom 1.3322e+01 eV
delta 1e-09: polarization error 1.3013e-07 eV, peak minority derivative at 1 angstrom 1.4613e+02 eV
delta 1e-12: polarization error 1.3072e-09 eV, peak minority derivative at 1 angstrom 1.4738e+03 eV
Error ratio, delta 1e-9 to 1e-12: 99.548
P at 1 angstrom: 0.22127 eV
Peak derivative at designed delta: 1.6733e+02 eV
Hard-screening demonstration tau: 1.0e-03 1/angstrom^3
Hard energy slope: -2.215248 eV angstrom
Slope from zeroed potential: -2.236556 eV angstrom
Missing boundary term: 0.021308 eV angstrom
Largest grid mismatch, hard: 1.0911e-02 eV
Largest grid mismatch, smooth: 2.0361e-09 eV
Largest scaled finite-difference error: 4.29e-10 a.u.
Range of dlnH/dlnphi: 0.0000 to 2.1213
Largest |d eps/d zeta|/|eps0| near x=0: 2.0578
PASS
```
